# Stress Shift of a First-Order Transition in a Correlated Oxide: a numerical check

```python
"""
Result under test: a first-order transition between a cold phase I and a hot
phase M moves under uniaxial stress with initial slope
    dT/dstress = -T0 * strain_jump / latent_heat      (tension positive).
T0: zero-stress transition temperature; latent_heat: heat absorbed from I to M
per reference volume; strain_jump: strain of M minus strain of I on the axis.

Independent road: each phase has a free energy made of elastic energy and
Einstein vibrations whose frequency depends on volume strain. The strains
minimize the energy, and the transition is found from equal Gibbs energies.
Only zero-stress data are calibrated. Stress and energy density are in GPa
(1 GPa = 1e9 J/m^3), temperature in K. Parameters are rough chosen values in
the regime of vanadium dioxide, loaded along the rutile c axis.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

T0 = 340.0
latent_heat = 0.25
strain_jump = np.array([-0.010, 0.0055, 0.0055])
atom_density = 1.0e29                       # atoms per m^3
gruneisen = 1.5
poisson = 0.25
hysteresis_half_width = 5.0                 # K
mode_constant = 3 * atom_density * const.k / 1e9   # GPa/K
axis = np.array([1.0, 0.0, 0.0])
ones = np.ones(3)
zero = np.zeros(3)


def make_phase(young, theta):
    compliance = ((1 + poisson) * np.eye(3)
                  - poisson * np.ones((3, 3))) / young
    return dict(young=young, theta=theta, J=compliance,
                C=np.linalg.inv(compliance), origin=np.zeros(3), energy=0.0)


def vibrational_free_energy(theta, T):
    return mode_constant * (theta / 2 + T * np.log1p(-np.exp(-theta / T)))


def vibrational_energy(theta, T):
    return mode_constant * theta / 2 / np.tanh(theta / (2 * T))


def frequency_temperature(phase, strain):
    volume_strain = np.sum(strain - phase["origin"])
    return phase["theta"] * np.exp(-gruneisen * volume_strain)


def helmholtz(phase, T, strain):
    d = strain - phase["origin"]
    theta = frequency_temperature(phase, strain)
    return (phase["energy"] + 0.5 * d @ phase["C"] @ d
            + vibrational_free_energy(theta, T))


def internal_energy(phase, T, strain):
    d = strain - phase["origin"]
    theta = frequency_temperature(phase, strain)
    return (phase["energy"] + 0.5 * d @ phase["C"] @ d
            + vibrational_energy(theta, T))


def equilibrium_strain(phase, T, stress):
    """Fixed-point solution of d(helmholtz)/d(strain) = stress."""
    d = np.zeros(3)
    for _ in range(16):
        theta = phase["theta"] * np.exp(-gruneisen * d.sum())
        push = gruneisen * vibrational_energy(theta, T)
        d = phase["J"] @ (stress + push * ones)
    return phase["origin"] + d


def gibbs(phase, T, stress):
    strain = equilibrium_strain(phase, T, stress)
    return helmholtz(phase, T, strain) - stress @ strain


def entropy(phase, T, stress):
    strain = equilibrium_strain(phase, T, stress)
    theta = frequency_temperature(phase, strain)
    return (vibrational_energy(theta, T)
            - vibrational_free_energy(theta, T)) / T


# Calibration at zero stress and T0 only.
cold = make_phase(140.0, 600.0)
hot = make_phase(150.0, 500.0)
cold["origin"] = -equilibrium_strain(cold, T0, zero)


def entropy_mismatch(theta):
    trial = make_phase(hot["young"], theta)
    return (entropy(trial, T0, zero) - entropy(cold, T0, zero)
            - latent_heat / T0)


hot["theta"] = brentq(entropy_mismatch, 300.0, 600.0, xtol=1e-11)
hot["origin"] = strain_jump - equilibrium_strain(hot, T0, zero)
hot["energy"] = gibbs(cold, T0, zero) - gibbs(hot, T0, zero)


def gibbs_jump(T, stress):
    return gibbs(hot, T, stress) - gibbs(cold, T, stress)


def transition_temperature(stress):
    return brentq(gibbs_jump, 250.0, 450.0, args=(stress,), xtol=1e-11)


# The strains found are true minima of helmholtz - stress*strain.
rng = np.random.default_rng(4)
for phase in (cold, hot):
    for stress in (zero, -axis, -ones):
        best = equilibrium_strain(phase, T0, stress)
        lowest = gibbs(phase, T0, stress)
        for _ in range(20):
            other = best + 1e-3 * rng.normal(size=3)
            assert helmholtz(phase, T0, other) - stress @ other > lowest

# Derivatives of the Gibbs energy give the strain and entropy jumps.
h_s, h_T = 0.01, 0.1
strain_from_gibbs = -(gibbs_jump(T0, h_s * axis)
                      - gibbs_jump(T0, -h_s * axis)) / (2 * h_s)
entropy_from_gibbs = -(gibbs_jump(T0 + h_T, zero)
                       - gibbs_jump(T0 - h_T, zero)) / (2 * h_T)
assert abs(strain_from_gibbs / strain_jump[0] - 1) < 1e-4
assert abs(entropy_from_gibbs * T0 / latent_heat - 1) < 1e-4

# The enthalpy jump at zero stress is the latent heat.
enthalpy_jump = (internal_energy(hot, T0, equilibrium_strain(hot, T0, zero))
                 - internal_energy(cold, T0,
                                   equilibrium_strain(cold, T0, zero)))
assert abs(enthalpy_jump / latent_heat - 1) < 1e-8

# Main result, and its counterpart for equal nominal stresses on all three
# axes, against the phase boundary. Nominal stresses refer to unstressed areas.
# A true fluid pressure acts on the deformed areas. The first-order strain
# jumps nearly cancel, so their products matter: the volume then grows by
# 0.092 percent and the initial slope is 1.25 K/GPa.
slope = -T0 * strain_jump[0] / latent_heat
model_slope = (transition_temperature(h_s * axis)
               - transition_temperature(-h_s * axis)) / (2 * h_s)
assert abs(model_slope / slope - 1) < 1e-3
assert abs(abs(slope) - 13.6) < 1e-9
pressure_slope = T0 * strain_jump.sum() / latent_heat
model_pressure_slope = (transition_temperature(-h_s * ones)
                        - transition_temperature(h_s * ones)) / (2 * h_s)
assert abs(model_pressure_slope - pressure_slope) < 0.01

# Second-order terms at 1 GPa compression, from jumps of response functions.
load = -1.0
first_shift = slope * load
entropy_jump = latent_heat / T0
a, b = 0.1, 1.0
compliance_jump = -(gibbs_jump(T0, a * axis) - 2 * gibbs_jump(T0, zero)
                    + gibbs_jump(T0, -a * axis)) / a**2
heat_capacity_jump = -T0 * (gibbs_jump(T0 + b, zero)
                            - 2 * gibbs_jump(T0, zero)
                            + gibbs_jump(T0 - b, zero)) / b**2
expansion_jump = -(gibbs_jump(T0 + b, a * axis)
                   - gibbs_jump(T0 + b, -a * axis)
                   - gibbs_jump(T0 - b, a * axis)
                   + gibbs_jump(T0 - b, -a * axis)) / (4 * a * b)
term_compliance = -0.5 * compliance_jump * load**2 / entropy_jump
term_expansion = -expansion_jump * load * first_shift / entropy_jump
term_heat = -0.5 * heat_capacity_jump * first_shift**2 / T0 / entropy_jump
second_shift = term_compliance + term_expansion + term_heat
T_compressed = transition_temperature(load * axis)
T_stretched = transition_temperature(-load * axis)
even_shift = 0.5 * (T_compressed + T_stretched) - T0
assert abs(even_shift - second_shift) < 0.03 * abs(second_shift) + 0.003
larger_mismatch = 1e-5
larger_expansion_term = (-larger_mismatch * load * first_shift
                         / entropy_jump)

# Constant latent heat: exponential boundary against direct integration.
T_exponential = T0 * np.exp(-strain_jump[0] * load / latent_heat)
path = solve_ivp(lambda s, T: -T * strain_jump[0] / latent_heat,
                 (0.0, load), [T0], rtol=1e-10, atol=1e-10)
assert path.success and abs(path.y[0, -1] - T_exponential) < 1e-6

# Fixed length: stress at which the fully hot bar has its initial length.
clamp_stress = hot["young"] * abs(strain_jump[0])
clamp_width = slope * clamp_stress


def clamped_length_error(s):
    T = transition_temperature(s * axis)
    return equilibrium_strain(hot, T, s * axis)[0]


model_clamp_stress = brentq(clamped_length_error, 0.3, 2.5)
model_clamp_width = transition_temperature(model_clamp_stress * axis) - T0
assert abs(model_clamp_stress / clamp_stress - 1) < 0.10
assert abs(model_clamp_width / clamp_width - 1) < 0.10

# Stress equivalent of hysteresis, and extrapolation to room temperature.
hysteresis_stress = hysteresis_half_width / abs(slope)
model_hysteresis_stress = brentq(
    lambda s: transition_temperature(s * axis) - T0 - hysteresis_half_width,
    0.0, 1.0)
assert abs(model_hysteresis_stress / hysteresis_stress - 1) < 0.05
room_temperature = 300.0
room_compression = (T0 - room_temperature) / slope
T_at_room_compression = transition_temperature(-room_compression * axis)
assert abs(T_at_room_compression - room_temperature) < 8.0

slope_volume = const.k * abs(slope) * 1e-9 * 1e30


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


print("INPUTS (rough chosen values)")
show("zero-stress transition temperature", T0, "K")
show("latent heat", latent_heat * 1e9, "J/m^3")
show("axial strain jump", 100 * strain_jump[0], "percent")
show("each transverse strain jump", 100 * strain_jump[1], "percent")
show("Young modulus, cold phase", cold["young"], "GPa")
show("Young modulus, hot phase", hot["young"], "GPa")
show("Poisson ratio", poisson, "(no unit)")
show("atom density", atom_density, "1/m^3")
show("Gruneisen parameter", gruneisen, "(no unit)")
show("Einstein temperature, cold phase", cold["theta"], "K")
show("Einstein temperature, hot (fitted)", hot["theta"], "K")
print("MAIN RESULT")
show("entropy jump", entropy_jump * 1e9, "J/(m^3 K)")
show("enthalpy jump from model", enthalpy_jump * 1e9, "J/m^3")
show("slope from formula, tension positive", slope, "K/GPa", 6)
show("slope from phase boundary", model_slope, "K/GPa", 6)
show("k_B times slope magnitude", slope_volume, "angstrom^3")
show("linear shift, 1 GPa compression", first_shift, "K")
show("linear transition temperature", T0 + first_shift, "K", 5)
print("EQUAL NOMINAL COMPRESSION ON ALL AXES (NOT FLUID PRESSURE)")
show("sum of the three strain jumps", 100 * strain_jump.sum(), "percent")
show("slope from formula", pressure_slope, "K/GPa")
show("slope from phase boundary", model_pressure_slope, "K/GPa")
print("FINITE STRESS, 1 GPa COMPRESSION")
show("model transition temperature", T_compressed, "K", 6)
show("model shift", T_compressed - T0, "K")
show("model shift, 1 GPa tension", T_stretched - T0, "K")
show("compliance term", term_compliance, "K", 3)
show("thermal-expansion term", term_expansion, "K", 3)
show("heat-capacity term", term_heat, "K", 3)
show("sum of second-order terms", second_shift, "K", 3)
show("even part of model shift", even_shift, "K", 3)
show("chosen larger expansion mismatch", larger_mismatch, "1/K")
show("its expansion term", larger_expansion_term, "K", 3)
show("shift at constant latent heat", T_exponential - T0, "K")
show("elastic strain size, cold phase", 100 / cold["young"], "percent", 3)
print("CLAMPING, HYSTERESIS, ROOM TEMPERATURE")
show("clamping stress, estimate", clamp_stress, "GPa", 3)
show("clamping stress, model", model_clamp_stress, "GPa", 3)
show("clamped width, estimate", clamp_width, "K", 3)
show("clamped width, model", model_clamp_width, "K", 3)
show("chosen hysteresis half-width", hysteresis_half_width, "K")
show("equivalent stress, estimate", hysteresis_stress, "GPa", 3)
show("equivalent stress, model", model_hysteresis_stress, "GPa", 3)
show("linear compression to reach 300 K", room_compression, "GPa", 3)
show("model temperature at that load", T_at_room_compression, "K")
show("elastic strain size at that load",
     100 * room_compression / cold["young"], "percent", 3)
print("every check passed")
```

Running it gives:

```
INPUTS (rough chosen values)
zero-stress transition temperature: 340 K
latent heat: 2.5e+08 J/m^3
axial strain jump: -1 percent
each transverse strain jump: 0.55 percent
Young modulus, cold phase: 140 GPa
Young modulus, hot phase: 150 GPa
Poisson ratio: 0.25 (no unit)
atom density: 1e+29 1/m^3
Gruneisen parameter: 1.5 (no unit)
Einstein temperature, cold phase: 600 K
Einstein temperature, hot (fitted): 481.5 K
MAIN RESULT
entropy jump: 7.353e+05 J/(m^3 K)
enthalpy jump from model: 2.5e+08 J/m^3
slope from formula, tension positive: 13.6 K/GPa
slope from phase boundary: 13.6 K/GPa
k_B times slope magnitude: 0.1878 angstrom^3
linear shift, 1 GPa compression: -13.6 K
linear transition temperature: 326.4 K
EQUAL NOMINAL COMPRESSION ON ALL AXES (NOT FLUID PRESSURE)
sum of the three strain jumps: 0.1 percent
slope from formula: 1.36 K/GPa
slope from phase boundary: 1.36 K/GPa
FINITE STRESS, 1 GPa COMPRESSION
model transition temperature: 326.607 K
model shift: -13.39 K
model shift, 1 GPa tension: 13.81 K
compliance term: 0.319 K
thermal-expansion term: -0.0054 K
heat-capacity term: -0.105 K
sum of second-order terms: 0.209 K
even part of model shift: 0.209 K
chosen larger expansion mismatch: 1e-05 1/K
its expansion term: -0.185 K
shift at constant latent heat: -13.33 K
elastic strain size, cold phase: 0.714 percent
CLAMPING, HYSTERESIS, ROOM TEMPERATURE
clamping stress, estimate: 1.5 GPa
clamping stress, model: 1.45 GPa
clamped width, estimate: 20.4 K
clamped width, model: 20.1 K
chosen hysteresis half-width: 5 K
equivalent stress, estimate: 0.368 GPa
equivalent stress, model: 0.366 GPa
linear compression to reach 300 K: 2.94 GPa
model temperature at that load: 301.8 K
elastic strain size at that load: 2.1 percent
every check passed
```
